# Why an isothermal binary couple grows no two-phase zone: a program that tests the result

```python
"""
Result under test: in a binary couple at fixed temperature and pressure, with
local equilibrium, no motion of one phase relative to the other (such as
particles floating or sinking in the liquid), and single-phase end members
that are not supersaturated,
no two-phase zone of finite width grows. Inside a two-phase zone the chemical
potentials are constant, the diffusive flux vanishes, the phase fractions are
frozen, and the edges can only recede.

Symbols: x = mole fraction of Ge; x_liq, x_sol = compositions of liquid and
solid in mutual equilibrium; X = mean composition of a two-phase region;
D = diffusion coefficient; edge position s = 2*lam*sqrt(D*t).
Example: liquid In on solid Ge, rough typical parameters, one molar volume.
Lengths in micrometres and times in seconds unless a name says otherwise.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from scipy.special import erf, erfc

R = constants.R
T = 773.0              # K
T_melt = 1211.0        # K, Ge
H_fus = 37000.0        # J/mol, Ge
W_in = 60000.0         # J/mol, cost of moving In from liquid to solid Ge
D_cm2 = 5e-5           # cm^2/s, liquid
D_liq = D_cm2 * 1e8    # um^2/s
layer = 100.0          # um, indium thickness


def tangent(temp):
    """Equilibrium compositions of two ideal solutions."""
    a = np.exp(-H_fus * (1 - temp / T_melt) / (R * temp))
    b = np.exp(W_in / (R * temp))
    solid = (b - 1) / (b - a)
    return a * solid, solid


x_liq, x_sol = tangent(T)

# ---- Chemical potentials from direct minimization of the Gibbs energy ----
g_fus = H_fus * (1 - T / T_melt) / (R * T)
w_in = W_in / (R * T)


def mixing(n1, n2):
    total = n1 + n2
    return n1 * np.log(n1 / total) + n2 * np.log(n2 / total)


def minimum_gibbs(n_ge, n_in):
    """Minimum of G/RT over the distribution of both species."""
    def gibbs(logs):
        ge_l, in_s = np.exp(logs)
        if ge_l >= n_ge or in_s >= n_in:
            return 1e3
        ge_s, in_l = n_ge - ge_l, n_in - in_s
        return (mixing(ge_l, in_l) + mixing(ge_s, in_s)
                - g_fus * ge_s + w_in * in_s)
    best = minimize(gibbs, np.log([0.05, 1e-3]), method="Nelder-Mead",
                    options=dict(xatol=1e-7, fatol=1e-14,
                                 maxiter=2000, maxfev=4000))
    ge_l, in_s = np.exp(best.x)
    return best.fun, ge_l / (ge_l + n_in - in_s), in_s / (in_s + n_ge - ge_l)


step = 1e-3
mu_table = []
for X in (0.3, 0.5, 0.8):
    _, found_liq, found_in = minimum_gibbs(X, 1 - X)
    assert abs(found_liq - x_liq) < 1e-5
    assert abs(found_in / (1 - x_sol) - 1) < 1e-3
    mu_ge = (minimum_gibbs(X + step, 1 - X)[0]
             - minimum_gibbs(X - step, 1 - X)[0]) / (2 * step)
    mu_in = (minimum_gibbs(X, 1 - X + step)[0]
             - minimum_gibbs(X, 1 - X - step)[0]) / (2 * step)
    assert abs(mu_ge - np.log(x_liq)) < 1e-7
    assert abs(mu_in - np.log(1 - x_liq)) < 1e-7
    mu_table.append((X, mu_ge, mu_in))

# In single-phase liquid the chemical potential does depend on composition.
h = 1e-5
mu_single = [(mixing(x + h, 1 - x) - mixing(x - h, 1 - x)) / (2 * h)
             for x in (0.05, 0.10)]
assert mu_single[1] - mu_single[0] > 0.5


# ---- Similarity solution for the edge ----
def edge_root(x_left, xl, x_edge, x_right=None, phi=1.0):
    """phi = sqrt(D_solid/D_liquid); x_right = far solid composition."""
    far = x_edge if x_right is None else x_right

    def balance(lam):
        left = ((xl - x_left) * np.exp(-lam**2)
                / (np.sqrt(np.pi) * (1 + erf(lam))))
        right = (phi * (far - x_edge) * np.exp(-(lam / phi)**2)
                 / (np.sqrt(np.pi) * erfc(lam / phi)))
        return lam * (x_edge - xl) - left + right
    return brentq(balance, -1.0, 1.0, xtol=1e-13)


X_mush = 0.5
x_super = 0.20
lam_pure = edge_root(0.0, x_liq, 1.0)
lam_mush = edge_root(0.0, x_liq, X_mush)
lam_super = edge_root(x_super, x_liq, X_mush)
for lam, x0, xe in ((lam_pure, 0.0, 1.0), (lam_mush, 0.0, X_mush),
                    (lam_super, x_super, X_mush)):
    gained = quad(lambda z: (x_liq - x0) * (1 + erf(z)) / (1 + erf(lam)),
                  -8, lam, epsabs=1e-12)[0]
    assert abs(gained - lam * (xe - x0)) < 1e-9
assert lam_pure > 0 and lam_mush > 0 and lam_super < 0


# ---- Conservative evolution of mean composition, no front prescribed ----
def mixed_cells(c, xl, xs):
    return np.count_nonzero((c > xl + 1e-9) & (c < xs - 1e-9))


def evolve(start, dx, duration, xl, xs, d_sol=0.0):
    c = start.copy()
    steps = int(np.ceil(duration * D_liq / (0.4 * dx**2)))
    factor = duration / steps / dx**2
    widest = 0
    for _ in range(steps):
        drive = D_liq * np.minimum(c - xl, 0)
        if d_sol > 0:
            drive += d_sol * np.maximum(c - xs, 0)
        moved = factor * np.diff(drive)
        c[:-1] += moved
        c[1:] -= moved
        widest = max(widest, mixed_cells(c, xl, xs))
    return c, widest


def couple(dx, right_width, right_value):
    return np.concatenate([np.zeros(round(layer / dx)),
                           np.full(round(right_width / dx), right_value)])


def edge_position(c, dx, xl, x_edge):
    i = int(np.argmax(c > xl + 1e-9))
    part = np.clip((x_edge - c[i]) / (x_edge - xl), 0, 1)
    return (i + part) * dx - layer


t_early = 0.1
spread = 2 * np.sqrt(D_liq * t_early)
fine = 0.25

# Both phases diffuse, round model compositions, two grids.
general = []
lam_two = edge_root(0.0, 0.3, 0.7, 0.9, 0.5)
for dx in (0.5, fine):
    c, widest = evolve(couple(dx, 60, 0.9), dx, t_early, 0.3, 0.7,
                       0.25 * D_liq)
    s = edge_position(c, dx, 0.3, 0.7)
    assert widest <= 1
    assert abs(s - lam_two * spread) < dx   # front is located within a cell
    general.append((dx, widest, s))

# Indium on pure germanium, early time.
c, widest_pure = evolve(couple(fine, 25, 1.0), fine, t_early, x_liq, x_sol)
s_pure = edge_position(c, fine, x_liq, 1.0)
assert widest_pure <= 1
assert abs(s_pure - lam_pure * spread) < fine / 2

# Indium on an alloy that is two-phase from the start.
mush_start = couple(fine, 60, X_mush)
c, _ = evolve(mush_start, fine, t_early, x_liq, x_sol)
s_mush = edge_position(c, fine, x_liq, X_mush)
first_inside = int(np.ceil((layer + s_mush) / fine)) + 1
frozen_change = np.max(np.abs(c[first_inside:] - X_mush))
assert abs(s_mush - lam_mush * spread) < fine / 2
assert frozen_change < 1e-12
assert mixed_cells(c, x_liq, x_sol) < mixed_cells(mush_start, x_liq, x_sol)

# Indium on pure germanium until the liquid is saturated.
t_long = 10.0
c_sat, widest_long = evolve(couple(1.0, 25, 1.0), 1.0, t_long, x_liq, x_sol)
s_sat = edge_position(c_sat, 1.0, x_liq, 1.0)
s_sat_formula = layer * x_liq / (1 - x_liq)
assert widest_long <= 1
assert abs(s_sat - s_sat_formula) < 0.02

# Cooling that is fast compared with diffusion across the liquid creates a wide
# two-phase region, which then stays frozen. In slower cooling, much of the
# excess Ge regrows on the substrate instead.
cooling = 20.0
xl_cool, xs_cool = tangent(T - cooling)
width_cool = mixed_cells(c_sat, xl_cool, xs_cool) * 1.0
c_hold, _ = evolve(c_sat, 1.0, 0.5, xl_cool, xs_cool)
solid_fraction = (x_liq - xl_cool) / (xs_cool - xl_cool)
assert width_cool > layer
assert np.max(np.abs(c_hold - c_sat)) < 1e-12

# ---- A third component lets chemical potentials vary in a two-phase zone ----
omega = 3.0            # A-B interaction in units of RT


def ternary_gibbs(n):
    total = n.sum()
    return np.sum(n * np.log(n / total)) + omega * n[0] * n[1] / total


def ternary_mu_a(n):
    d = np.array([1e-5, 0, 0])
    return (ternary_gibbs(n + d) - ternary_gibbs(n - d)) / 2e-5


mu_ternary = []
for x_c in (0.05, 0.10):
    rest = 1 - x_c
    x_a = brentq(lambda a: np.log(a / (rest - a)) + omega * (rest - 2 * a),
                 1e-6, 0.49 * rest)
    one = ternary_mu_a(np.array([x_a, rest - x_a, x_c]))
    two = ternary_mu_a(np.array([rest - x_a, x_a, x_c]))
    assert abs(one - two) < 1e-6
    mu_ternary.append(one)
assert abs(mu_ternary[1] - mu_ternary[0]) > 0.01

# ---- Sizes of neglected effects, rough material values ----
M_in, M_ge = 114.8, 72.6                   # g/mol
rho_in, rho_ge_l, rho_ge_s = 6.7, 5.6, 5.3  # g/cm^3
V_in, V_ge_l, V_ge_s = M_in / rho_in, M_ge / rho_ge_l, M_ge / rho_ge_s
s_volume = layer * V_ge_s / V_in * x_liq / (1 - x_liq)
rho_mix = (((1 - x_liq) * M_in + x_liq * M_ge)
           / ((1 - x_liq) * V_in + x_liq * V_ge_l))
viscosity = 2e-7                           # m^2/s, kinematic
rayleigh = (constants.g * (1 - rho_mix / rho_in) * (layer * 1e-6)**3
            / (viscosity * D_cm2 * 1e-4))
omega_liq = 3000.0                         # J/mol, trial non-ideality
x_nonideal = brentq(lambda x: np.log(x) + omega_liq * (1 - x)**2 / (R * T)
                    + g_fus, 1e-4, 0.4)
speed = lam_pure * np.sqrt(D_liq / t_early)
conductivity = 40.0                        # W/(m K)
heat_flux = speed * 1e-6 * H_fus / (V_ge_s * 1e-6)
# Steady conduction with the outer In face held at T. The front is cooler at
# earlier times, and can be cooler if the heat comes through the Ge instead.
delta_T = heat_flux * layer * 1e-6 / conductivity
slope = (tangent(T + 0.5)[0] - tangent(T - 0.5)[0])
gamma, radius = 0.2, 1e-6                  # J/m^2, m
capillary = 2 * gamma * V_ge_s * 1e-6 / (radius * R * T)
D_solid = 1e-18                            # cm^2/s
depth_nm = np.sqrt(D_solid * t_long) * 1e7

print(f"Temperature: {T:.0f} K; In layer: {layer:.0f} um")
print(f"Ge melting point: {T_melt:.0f} K; fusion: {H_fus/1e3:.0f} kJ/mol")
print(f"In transfer energy to solid Ge: {W_in/1e3:.0f} kJ/mol")
print(f"Liquid D: {D_cm2:.1e} cm^2/s")
print(f"Equilibrium liquid x_Ge: {x_liq:.4f}")
print(f"Equilibrium solid x_In: {1-x_sol:.2e}")
for X, mu_ge, mu_in in mu_table:
    print(f"X={X:.1f}: mu_Ge/RT={mu_ge:.6f}, mu_In/RT={mu_in:.6f}")
print(f"Liquid x=0.05, 0.10: mu_Ge/RT={mu_single[0]:.4f}, "
      f"{mu_single[1]:.4f}")
print(f"lambda, In on pure Ge: {lam_pure:.5f}")
print(f"lambda, In on two-phase alloy X={X_mush}: {lam_mush:.5f}")
print(f"lambda, supersaturated liquid x={x_super}: {lam_super:.5f}")
print("Both phases diffusing: x_liq=0.3, x_sol=0.7, ends 0 and 0.9")
print(f"  D_solid/D_liquid=0.25; formula edge={lam_two*spread:.3f} um")
for dx, widest, s in general:
    print(f"  cell {dx:.2f} um: max mixed cells={widest}, edge={s:.3f} um")
print(f"Early time: {t_early:.1f} s; 2 sqrt(Dt)={spread:.2f} um")
print(f"Pure Ge: edge computed={s_pure:.3f}, "
      f"formula={lam_pure*spread:.3f} um")
print(f"Pure Ge: max mixed cells={widest_pure} (cell {fine} um)")
print(f"Two-phase alloy: edge computed={s_mush:.3f}, "
      f"formula={lam_mush*spread:.3f} um")
print(f"Two-phase alloy: interior change of X={frozen_change:.1e}")
print(f"After {t_long:.0f} s: edge={s_sat:.3f}, "
      f"saturation formula={s_sat_formula:.3f} um")
print(f"After {t_long:.0f} s: max mixed cells={widest_long} (cell 1 um)")
print(f"Cooling by {cooling:.0f} K: liquid x_Ge={xl_cool:.4f}")
print(f"Fast cooling: two-phase width={width_cool:.0f} um, "
      f"solid fraction={solid_fraction:.4f}")
print(f"Ternary, x_C=0.05, 0.10: mu_A/RT={mu_ternary[0]:.4f}, "
      f"{mu_ternary[1]:.4f}")
print("Neglected effects (rough):")
print(f"  liquid interaction {omega_liq/1e3:.0f} kJ/mol: "
      f"x_Ge={x_nonideal:.4f}")
print(f"  real molar volumes: final edge={s_volume:.1f} um")
print(f"  solutal Rayleigh number={rayleigh:.0f}")
print(f"  front speed at {t_early:.1f} s={speed:.1f} um/s")
print(f"  dissolution heat drawn through In at this speed: cooling={delta_T:.2f} K")
print(f"  liquidus slope={slope:.2e} per K; shift={slope*delta_T:.1e}")
print(f"  capillary shift of mu_Ge/RT at 1 um radius={capillary:.1e}")
print(f"  diffusion depth in solid after {t_long:.0f} s={depth_nm:.3f} nm")
print("all assertions hold")
```

Printed output:

```
Temperature: 773 K; In layer: 100 um
Ge melting point: 1211 K; fusion: 37 kJ/mol
In transfer energy to solid Ge: 60 kJ/mol
Liquid D: 5.0e-05 cm^2/s
Equilibrium liquid x_Ge: 0.1246
Equilibrium solid x_In: 7.72e-05
X=0.3: mu_Ge/RT=-2.082256, mu_In/RT=-0.133130
X=0.5: mu_Ge/RT=-2.082256, mu_In/RT=-0.133130
X=0.8: mu_Ge/RT=-2.082256, mu_In/RT=-0.133130
Liquid x=0.05, 0.10: mu_Ge/RT=-2.9957, -2.3026
lambda, In on pure Ge: 0.07377
lambda, In on two-phase alloy X=0.5: 0.15573
lambda, supersaturated liquid x=0.2: -0.13044
Both phases diffusing: x_liq=0.3, x_sol=0.7, ends 0 and 0.9
  D_solid/D_liquid=0.25; formula edge=7.012 um
  cell 0.50 um: max mixed cells=1, edge=7.001 um
  cell 0.25 um: max mixed cells=1, edge=7.006 um
Early time: 0.1 s; 2 sqrt(Dt)=44.72 um
Pure Ge: edge computed=3.299, formula=3.299 um
Pure Ge: max mixed cells=1 (cell 0.25 um)
Two-phase alloy: edge computed=6.966, formula=6.964 um
Two-phase alloy: interior change of X=0.0e+00
After 10 s: edge=14.239, saturation formula=14.240 um
After 10 s: max mixed cells=1 (cell 1 um)
Cooling by 20 K: liquid x_Ge=0.1070
Fast cooling: two-phase width=115 um, solid fraction=0.0198
Ternary, x_C=0.05, 0.10: mu_A/RT=-0.1092, -0.1618
Neglected effects (rough):
  liquid interaction 3 kJ/mol: x_Ge=0.0843
  real molar volumes: final edge=11.4 um
  solutal Rayleigh number=157
  front speed at 0.1 s=16.5 um/s
  dissolution heat drawn through In at this speed: cooling=0.11 K
  liquidus slope=9.28e-04 per K; shift=1.0e-04
  capillary shift of mu_Ge/RT at 1 um radius=8.5e-04
  diffusion depth in solid after 10 s=0.032 nm
all assertions hold
```
